# Van Vleck's Susceptibility Formula with Its Curie and Temperature-Independent Limits: test program

```python
# Van Vleck susceptibility of an atom, tested against the free energy.
# H(b) = H0 + b*W + b^2*Q, with b = (Bohr magneton)*(field) in eV.
# Energies of H(b): E0 + b*E1 + b^2*E2.  Populations p ~ exp(-E0/kT).
# Result under test, X = -d^2F/db^2 (unit 1/eV):
#   X = sum p*(E1^2/kT - 2*E2) - (sum p*E1)^2/kT
# The last term vanishes for time-reversal invariant H0.
# Volume per atom: v = mu0 * muB^2 * X.
# Model atom: p^2 configuration, term L=1, S=1 alone, H0 = lam * L.S, g_s = 2.
# p^2 has lam > 0; lam < 0 gives the inverted level order found in p^4,
# run here with the same Q.  The <r^2> values are illustrative.
import numpy as np
from scipy import constants as const
from scipy.special import logsumexp

hartree = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0] * 1e10      # angstrom
mu_b = const.physical_constants["Bohr magneton"][0]           # J/T
volume_unit = np.pi * const.alpha**2 * bohr**3 * hartree      # angstrom^3 eV
si_unit = const.mu_0 * mu_b**2 / const.e * 1e30
assert abs(volume_unit / si_unit - 1) < 1e-7


def populations(energies, kT):
    return np.exp(-energies / kT - logsumexp(-energies / kT))


def zeeman_coefficients(H0, W, Q):
    """E0, E1, paramagnetic E2, diamagnetic E2, level labels, states."""
    E0, V = np.linalg.eigh(H0)
    V = V.astype(complex)
    new_level = np.diff(E0) > 1e-9 * np.ptp(E0)
    label = np.concatenate(([0], np.cumsum(new_level)))
    for k in range(label[-1] + 1):
        members = np.where(label == k)[0]
        U = V[:, members]
        R = np.linalg.eigh(U.conj().T @ W @ U)[1]
        V[:, members] = U @ R
    Wn = V.conj().T @ W @ V
    E1 = np.diag(Wn).real
    E2_dia = np.diag(V.conj().T @ Q @ V).real
    other = label[:, None] != label[None, :]
    gap = np.where(other, E0[:, None] - E0[None, :], 1.0)
    E2_para = np.where(other, abs(Wn)**2 / gap, 0.0).sum(axis=1)
    return E0, E1, E2_para, E2_dia, label, V


def van_vleck(H0, W, Q, kT):
    E0, E1, E2p, E2d, _, _ = zeeman_coefficients(H0, W, Q)
    p = populations(E0, kT)
    return p @ (E1**2 / kT - 2 * (E2p + E2d)) - (p @ E1)**2 / kT


def free_energy_curvature(H0, W, Q, kT):
    """-d^2F/db^2 at b=0 by a five-point difference."""
    h = 0.01 * kT

    def F(b):
        E = np.linalg.eigvalsh(H0 + b * W + b * b * Q)
        return -kT * logsumexp(-E / kT)

    second = (-F(2*h) + 16*F(h) - 30*F(0.0) + 16*F(-h) - F(-2*h)) / (12*h*h)
    return -second


def pair_form(H0, W, Q, kT):
    """Same susceptibility from population differences of state pairs."""
    E, V = np.linalg.eigh(H0)
    p = populations(E, kT)
    Wn = V.conj().T @ W @ V
    gap = E[None, :] - E[:, None]
    same = abs(gap) < 1e-9 * np.ptp(E)
    kernel = np.where(same, p[:, None] / kT,
                      (p[:, None] - p[None, :]) / np.where(same, 1.0, gap))
    mean = p @ np.diag(Wn).real
    dia = p @ np.diag(V.conj().T @ Q @ V).real
    return np.sum(abs(Wn)**2 * kernel) - 2 * dia - mean**2 / kT


# --- Test: random Hamiltonian, degenerate levels, nonzero mean moment ---
rng = np.random.default_rng(7)


def random_hermitian(n):
    A = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
    return 0.25 * (A + A.conj().T)


W_rand, Q_rand = random_hermitian(6), random_hermitian(6)
W_rand[2:5, 2:5] = 0.0        # one level is not split in first order
W_rand[0, 0] += 0.5
rotation = np.linalg.eigh(random_hermitian(6))[1]
H_rand = np.diag([0.0, 0.0, 1.0, 1.0, 1.0, 2.0])
H_rand, W_rand, Q_rand = [rotation @ M @ rotation.conj().T
                          for M in (H_rand, W_rand, Q_rand)]
reference = free_energy_curvature(H_rand, W_rand, Q_rand, 0.7)
for formula in (van_vleck, pair_form):
    assert np.isclose(formula(H_rand, W_rand, Q_rand, 0.7), reference,
                      rtol=1e-5, atol=1e-6)

# --- Test: scale separation when single levels have no moment ---
# Real H0 and imaginary antisymmetric W: every E1 is zero.
A = rng.normal(size=(6, 6))
W_odd = 0.5j * (A - A.T)
levels = np.array([0.0, 1e-4, 2e-4, 50.0, 55.0, 60.0])
no_Q = np.zeros((6, 6))
curie_low = np.sum(abs(W_odd[:3, :3])**2) / 3
constant_high = 2 / 3 * np.sum(abs(W_odd[:3, 3:])**2 / levels[None, 3:])
exact = free_energy_curvature(np.diag(levels), W_odd, no_Q, 1.0)
assert np.isclose(curie_low + constant_high, exact, rtol=1e-3)
assert np.isclose(van_vleck(np.diag(levels), W_odd, no_Q, 1.0), exact,
                  rtol=1e-6)

# --- Model atom: operators in the nine-state product basis ---
m_z = np.diag([1.0, 0.0, -1.0])
raising = np.sqrt(2) * np.diag([1.0, 1.0], 1)
one = np.eye(3)
LS = np.kron(m_z, m_z) + 0.5 * (np.kron(raising, raising.T)
                                + np.kron(raising.T, raising))
W = np.kron(m_z, one) + 2 * np.kron(one, m_z)

lam = 0.02             # eV
r2_p = 1.0             # angstrom^2, each of two p electrons
r2_core = 0.5          # angstrom^2, sum over closed shells
r2_total = 2 * r2_p + r2_core
u, weight = np.polynomial.legendre.leggauss(12)
sin2_m0 = weight @ (1.5 * u**2 * (1 - u**2))
sin2_m1 = weight @ (0.75 * (1 - u**2) * (1 - u**2))
transverse = r2_p * np.array([sin2_m1 + sin2_m0, 2 * sin2_m1,
                              sin2_m1 + sin2_m0]) + 2 / 3 * r2_core
Q = np.kron(np.diag(transverse), one) / (2 * hartree * bohr**2)
zero = np.zeros((9, 9))
X_dia = -2 / 3 * r2_total / (hartree * bohr**2)

E0, E1, E2p, E2d, label, states = zeeman_coefficients(lam * LS, W, Q)
assert np.allclose(E0, lam * np.array([-2, -1, -1, -1, 1, 1, 1, 1, 1]))
for J in range(3):
    assert np.isclose(-2 * E2d[label == J].mean(), X_dia, rtol=1e-10)
    assert np.allclose(np.sort(E1[label == J]), 1.5 * np.arange(-J, J + 1))

# Squared couplings between J levels
W_states = states.conj().T @ W @ states
coupling = [[np.sum(abs(W_states[np.ix_(label == i, label == j)])**2)
             for j in range(3)] for i in range(3)]
assert np.isclose(coupling[0][1], 2 / 3)
assert np.isclose(coupling[1][2], 5 / 6)
assert abs(coupling[0][2]) < 1e-12

# Energy expansion of each state against exact eigenvalues
b_small = 1e-3 * lam
expansion = np.sort(E0 + b_small * E1 + b_small**2 * (E2p + E2d))
exact_levels = np.linalg.eigvalsh(lam * LS + b_small * W + b_small**2 * Q)
assert np.max(abs(expansion - exact_levels)) < 1e-8 * lam


def closed_form(coupling_constant, kT):
    x = coupling_constant / kT
    top = (4/3 * np.exp(2*x) + (4.5*x - 0.5) * np.exp(x)
           + (22.5*x - 5/6) * np.exp(-x))
    Z = np.exp(2*x) + 3 * np.exp(x) + 5 * np.exp(-x)
    return top / Z / coupling_constant


for c in (lam, -lam):
    for kT in (0.002, 0.01, 0.025, 0.2):
        exact = free_energy_curvature(c * LS, W, Q, kT)
        assert np.isclose(closed_form(c, kT) + X_dia, exact, rtol=1e-6)
        assert np.isclose(van_vleck(c * LS, W, Q, kT), exact, rtol=1e-6)

# --- Tests of the three limits, always from the free energy ---
cold = lam / 25
X_constant = 4 / (3 * lam)
assert np.isclose(free_energy_curvature(lam * LS, W, Q, cold),
                  X_constant + X_dia, rtol=1e-6)
X_inverted = 4.5 / cold + 1 / (6 * lam)
assert np.isclose(free_energy_curvature(-lam * LS, W, Q, cold),
                  X_inverted + X_dia, rtol=1e-6)
remainder = []
for kT in (50 * lam, 100 * lam):
    high_T = 10 / (3 * kT) - 16 * lam / (9 * kT**2)
    remainder.append(free_energy_curvature(lam * LS, W, zero, kT) - high_T)
assert 7.5 < remainder[0] / remainder[1] < 8.5    # third order in 1/kT

# --- Finite field: exact thermal moment in Bohr magnetons ---
kT_main = 0.025
X_main = van_vleck(lam * LS, W, Q, kT_main)


def moment(b, kT):
    E, V = np.linalg.eigh(lam * LS + b * W + b * b * Q)
    slope = np.diag(V.T @ (W + 2 * b * Q) @ V)
    return -populations(E, kT) @ slope


def deviation(b):
    return moment(b, kT_main) / (b * X_main) - 1


ratio = deviation(0.02 * kT_main) / deviation(0.01 * kT_main)
assert 3.8 < ratio < 4.2                          # quadratic in the field

# --- Printed numbers ---
p = populations(E0, kT_main)
X_first = p @ E1**2 / kT_main
X_second = -2 * p @ E2p
print(f"spin-orbit constant lam = {lam:.3f} eV")
print(f"kT of the main example = {kT_main:.3f} eV")
print(f"<r^2> per p electron = {r2_p:.2f} angstrom^2")
print(f"sum of <r^2>, closed shells = {r2_core:.2f} angstrom^2")
print(f"sum of <r^2>, all electrons = {r2_total:.2f} angstrom^2")
print(f"volume factor mu0*muB^2 = {volume_unit:.5e} angstrom^3 eV")
print("Levels; E1 and E2 are coefficients of b and b^2, b = muB*B")
for J in range(3):
    s = label == J
    print(f"J={J}: energy = {E0[s].mean():.3f} eV")
    print(f"J={J}: population of level = {p[s].sum():.5f}")
    print(f"J={J}: mean E1^2 = {np.mean(E1[s]**2):.4f} (no unit)")
    print(f"J={J}: mean paramagnetic E2 = {E2p[s].mean():.4f} 1/eV")
print(f"squared coupling J=0 to 1 = {coupling[0][1]:.5f} (no unit)")
print(f"squared coupling J=1 to 2 = {coupling[1][2]:.5f} (no unit)")
print("Main example, contributions to X and v")
print(f"X first-order part = {X_first:.4f} 1/eV")
print(f"X second-order part = {X_second:.4f} 1/eV")
print(f"X diamagnetic part = {X_dia:.4f} 1/eV")
print(f"X total = {X_main:.4f} 1/eV")
X_numeric = free_energy_curvature(lam * LS, W, Q, kT_main)
print(f"X total from free energy = {X_numeric:.4f} 1/eV")
print(f"v diamagnetic = {X_dia * volume_unit:.4e} angstrom^3")
v_main = X_main * volume_unit
print(f"v total = {v_main:.6f} angstrom^3")
print(f"v total, molar = {v_main * 1e-30 * const.N_A:.4e} m^3/mol")
print("Scan: total v, and leading Curie law 10/(3 kT) as volume")
for kT in (0.002, 0.005, 0.01, 0.025, 0.1, 0.5):
    v = van_vleck(lam * LS, W, Q, kT) * volume_unit
    v_curie = 10 / (3 * kT) * volume_unit
    print(f"kT={kT:.3f} eV: v = {v:.6f}, Curie = {v_curie:.6f} angstrom^3")
v_cold = (X_constant + X_dia) * volume_unit
print(f"cold limit of v, lam>0 = {v_cold:.6f} angstrom^3")
print(f"Inverted multiplet, lam = {-lam:.3f} eV, kT = {cold:.4f} eV")
v_inv = van_vleck(-lam * LS, W, Q, cold) * volume_unit
print(f"v total = {v_inv:.6f} angstrom^3")
print(f"v Curie part, J=2 = {4.5 / cold * volume_unit:.6f} angstrom^3")
print(f"v constant part = {volume_unit / (6 * lam):.6f} angstrom^3")
print("Exact moment relative to linear response, main example")
for b in (0.0025, 0.025):
    print(f"muB*B = {b:.4f} eV: deviation = {100 * deviation(b):.4f} percent")
print(f"field for muB*B = 0.0025 eV: {0.0025 * const.e / mu_b:.2f} T")
print("verified")
```

It prints:

```
spin-orbit constant lam = 0.020 eV
kT of the main example = 0.025 eV
<r^2> per p electron = 1.00 angstrom^2
sum of <r^2>, closed shells = 0.50 angstrom^2
sum of <r^2>, all electrons = 2.50 angstrom^2
volume factor mu0*muB^2 = 6.74582e-04 angstrom^3 eV
Levels; E1 and E2 are coefficients of b and b^2, b = muB*B
J=0: energy = -0.040 eV
J=0: population of level = 0.35694
J=0: mean E1^2 = 0.0000 (no unit)
J=0: mean paramagnetic E2 = -33.3333 1/eV
J=1: energy = -0.020 eV
J=1: population of level = 0.48115
J=1: mean E1^2 = 1.5000 (no unit)
J=1: mean paramagnetic E2 = 4.1667 1/eV
J=2: energy = 0.020 eV
J=2: population of level = 0.16191
J=2: mean E1^2 = 4.5000 (no unit)
J=2: mean paramagnetic E2 = 4.1667 1/eV
squared coupling J=0 to 1 = 0.66667 (no unit)
squared coupling J=1 to 2 = 0.83333 (no unit)
Main example, contributions to X and v
X first-order part = 58.0121 1/eV
X second-order part = 18.4373 1/eV
X diamagnetic part = -0.2187 1/eV
X total = 76.2307 1/eV
X total from free energy = 76.2307 1/eV
v diamagnetic = -1.4755e-04 angstrom^3
v total = 0.051424 angstrom^3
v total, molar = 3.0968e-08 m^3/mol
Scan: total v, and leading Curie law 10/(3 kT) as volume
kT=0.002 eV: v = 0.044887, Curie = 1.124303 angstrom^3
kT=0.005 eV: v = 0.052746, Curie = 0.449721 angstrom^3
kT=0.010 eV: v = 0.061517, Curie = 0.224861 angstrom^3
kT=0.025 eV: v = 0.051424, Curie = 0.089944 angstrom^3
kT=0.100 eV: v = 0.019834, Curie = 0.022486 angstrom^3
kT=0.500 eV: v = 0.004253, Curie = 0.004497 angstrom^3
cold limit of v, lam>0 = 0.044825 angstrom^3
Inverted multiplet, lam = -0.020 eV, kT = 0.0008 eV
v total = 3.799996 angstrom^3
v Curie part, J=2 = 3.794522 angstrom^3
v constant part = 0.005622 angstrom^3
Exact moment relative to linear response, main example
muB*B = 0.0025 eV: deviation = -0.2006 percent
muB*B = 0.0250 eV: deviation = -14.3575 percent
field for muB*B = 0.0025 eV: 43.19 T
verified
```
